**Copper displacement on silicon: driving voltage from a Gibbs function**

For $\mathrm{Si+6F^-+2Cu^{2+}\to SiF_6^{2-}+2Cu}$, the program tests $E=E^\circ_{\rm Cu}-E^\circ_{\rm Si}+(RT/4F)\ln(a_{\rm Cu}^2a_{\rm F}^6/a_{\rm S})$. Here $E^\circ_{\rm Cu}$ and $E^\circ_{\rm Si}$ are the standard reduction potentials, $R$ is the gas constant, $T$ the temperature and $F$ the Faraday constant; $a_{\rm Cu}$, $a_{\rm F}$ and $a_{\rm S}$ are the activities of $\mathrm{Cu^{2+}}$, free $\mathrm{F^-}$ and $\mathrm{SiF_6^{2-}}$. The program asserts that the formula agrees with numerical derivatives of the total Gibbs function of an ideal dilute bath, including relaxation of the acid equilibria. It also asserts that small displacements of these equilibria raise the Gibbs function, and that tenfold concentration changes shift the voltage as predicted. Further assertions cover the silicon potential rewritten for HF and $\mathrm{H^+}$, and the formal $\mathrm{Cu^{2+}}$ concentration at zero driving voltage. The output gives 1.58 V under standard conditions and 1.26 V in the model bath. The formal equilibrium $\mathrm{Cu^{2+}}$ level is about $3\times10^{-51}$ mol/L, far below one ion per litre. It is not the total dissolved copper, because the model leaves out $\mathrm{Cu^+}$, which would far outnumber $\mathrm{Cu^{2+}}$ at that equilibrium.

## Program and output

```python
"""Driving voltage for copper displacement on silicon in an HF bath.

Result under test, for Si + 6 F- + 2 Cu2+ -> SiF6(2-) + 2 Cu:
    E = E_Cu - E_Si + (R T / 4 F) ln(a_Cu^2 a_F^6 / a_S)
E_Cu, E_Si: standard reduction potentials; a_Cu, a_F, a_S: activities of
Cu2+, free F- and SiF6(2-), equal to concentration/(1 mol/L).
R: gas constant; T: temperature; F: Faraday constant.
The test differentiates the total Gibbs function of an ideal dilute bath.
Gibbs functions below are divided by F, so their unit is V mol/L.
High precision is needed because the equilibrium Cu2+ level is tiny.
"""
from mpmath import mp, mpf, log, exp, sqrt, findroot
from scipy import constants

mp.dps = 200
temperature = mpf("298.15")
faraday = mpf(constants.e) * mpf(constants.N_A)
thermal_voltage = mpf(constants.R) * temperature / faraday
potential_cu = mpf("0.34")
potential_si = mpf("-1.24")
acid_constant = mpf(10) ** mpf("-3.2")
bifluoride_constant = mpf(4)
initial_fluoride = mpf(1)
initial_copper = mpf("1e-8")
initial_silicate = mpf("1e-6")

# Standard chemical potentials / F; F-, H+, solid Si and solid Cu are zero.
standard_mu = {
    "F": mpf(0),
    "H": mpf(0),
    "HF": thermal_voltage * log(acid_constant),
    "HF2": thermal_voltage * log(acid_constant / bifluoride_constant),
    "Cu": 2 * potential_cu,
    "S": 4 * potential_si,
}
fluoride_reaction = {"F": -6, "Cu": -2, "S": 1}
acid_reaction = {"HF": -6, "H": 6, "Cu": -2, "S": 1}


def gibbs(conc):
    """Total Gibbs function per volume, ideal dilute solutes."""
    return sum(c * (standard_mu[s] + thermal_voltage * (log(c) - 1))
               for s, c in conc.items())


def displaced(conc, reaction, extent):
    new = dict(conc)
    for species, number in reaction.items():
        new[species] += number * extent
    return new


def slope_voltage(conc, reaction):
    """Minus dG/d(extent) over four electrons, by central difference."""
    step = min(conc.values()) * mpf("1e-20")
    upper = gibbs(displaced(conc, reaction, step))
    lower = gibbs(displaced(conc, reaction, -step))
    return -(upper - lower) / (2 * step) / 4


def relaxed_bath(copper):
    """Acid equilibria after copper has fallen from its initial value."""
    extent = (initial_copper - copper) / 2
    fluoride_total = initial_fluoride - 6 * extent
    silicate = initial_silicate + extent
    fixed_charge = 2 * copper - 2 * initial_copper - 2 * silicate

    def hf_of(free):
        return (fluoride_total - free) / (1 + 2 * bifluoride_constant * free)

    def charge_times_fluoride(free):
        hf = hf_of(free)
        return (acid_constant * hf + free * fixed_charge - free**2
                - bifluoride_constant * hf * free**2)

    free = findroot(charge_times_fluoride, (mpf("0.01"), mpf("0.012")))
    hf = hf_of(free)
    return {"F": free, "HF": hf, "H": acid_constant * hf / free,
            "HF2": bifluoride_constant * hf * free,
            "Cu": copper, "S": silicate}


def relaxed_voltage(copper):
    """Driving voltage from the relaxed Gibbs function; two Cu per Si."""
    step = copper * mpf("1e-20")
    change = gibbs(relaxed_bath(copper + step))
    change -= gibbs(relaxed_bath(copper - step))
    return change / (2 * step) / 2


def formula_voltage(conc):
    quotient = conc["Cu"]**2 * conc["F"]**6 / conc["S"]
    return potential_cu - potential_si + thermal_voltage / 4 * log(quotient)


bath = relaxed_bath(initial_copper)
standard_voltage = potential_cu - potential_si
bath_voltage = formula_voltage(bath)

# The speciation is a minimum of the Gibbs function, and is physical.
assert all(value > 0 for value in bath.values())
for reaction in ({"HF": -1, "H": 1, "F": 1}, {"HF": -1, "F": -1, "HF2": 1}):
    for sign in (-1, 1):
        moved = displaced(bath, reaction, sign * mpf("1e-6"))
        assert gibbs(moved) > gibbs(bath)

# Standard and bath voltages against derivatives of the Gibbs function.
unit_bath = {species: mpf(1) for species in standard_mu}
assert abs(slope_voltage(unit_bath, fluoride_reaction)
           - standard_voltage) < mpf("1e-25")
assert abs(relaxed_voltage(initial_copper) - bath_voltage) < mpf("1e-25")

# Silicon potential rewritten for HF and H+ instead of free fluoride.
potential_si_hf = potential_si - 6 * thermal_voltage / 4 * log(acid_constant)
assert abs(slope_voltage(unit_bath, acid_reaction)
           - (potential_cu - potential_si_hf)) < mpf("1e-25")
assert abs(slope_voltage(bath, acid_reaction) - bath_voltage) < mpf("1e-25")

# Response to a tenfold concentration change.
decade = thermal_voltage * log(10) / 4
decade_shift = {"Cu": 2 * decade, "F": 6 * decade, "S": -decade}
for species, expected in decade_shift.items():
    changed = dict(bath)
    changed[species] *= 10
    observed = (slope_voltage(changed, fluoride_reaction)
                - slope_voltage(bath, fluoride_reaction))
    assert abs(observed - expected) < mpf("1e-25")

# Formal equilibrium Cu2+ level; Cu+ is left out. The formula holds F- and
# SiF6(2-) at initial values. Deposition raises SiF6(2-) by 0.5 percent, which
# raises the Cu2+ level by about 0.25 percent, within the tolerance below.
equilibrium_copper = (sqrt(bath["S"] / bath["F"]**6)
                      * exp(-2 * standard_voltage / thermal_voltage))
log_root = findroot(lambda x: relaxed_voltage(exp(x)),
                    (mpf(-100), mpf(-120)), tol=mpf("1e-30"))
assert abs(exp(log_root) / equilibrium_copper - 1) < mpf("0.005")

copper_term = thermal_voltage / 2 * log(bath["Cu"])
fluoride_term = 6 * thermal_voltage / 4 * log(bath["F"])
silicate_term = -thermal_voltage / 4 * log(bath["S"])
factor_two_shift = 6 * thermal_voltage / 4 * log(2)


def show(label, value, form, unit):
    print(f"{label}: {float(value):{form}} {unit}".rstrip())


show("Temperature", temperature, ".2f", "K")
show("Thermal voltage RT/F", thermal_voltage * 1000, ".3f", "mV")
show("Standard potential Cu2+/Cu", potential_cu, ".2f", "V")
show("Standard potential SiF6(2-)/Si with F-", potential_si, ".2f", "V")
show("Standard driving voltage", standard_voltage, ".2f", "V")
show("Standard Gibbs energy per mol Si",
     -4 * faraday * standard_voltage / 1000, ".1f", "kJ/mol")
show("Standard Gibbs energy per mol Cu",
     -2 * faraday * standard_voltage / 1000, ".1f", "kJ/mol")
show("Total fluoride outside SiF6(2-)", initial_fluoride, ".2f", "mol/L")
show("Initial Cu2+", initial_copper, ".1e", "mol/L")
show("Initial SiF6(2-)", initial_silicate, ".1e", "mol/L")
show("Acid constant Ka", acid_constant, ".3e", "")
show("Bifluoride constant K2", bifluoride_constant, ".1f", "")
show("Equilibrated HF", bath["HF"], ".4f", "mol/L")
show("Equilibrated free F-", bath["F"], ".5f", "mol/L")
show("Equilibrated HF2-", bath["HF2"], ".5f", "mol/L")
show("Equilibrated H+", bath["H"], ".5f", "mol/L")
show("Ideal pH", -log(bath["H"], 10), ".3f", "")
show("Copper correction", copper_term, ".4f", "V")
show("Fluoride correction", fluoride_term, ".4f", "V")
show("Hexafluorosilicate correction", silicate_term, ".4f", "V")
show("Total correction", bath_voltage - standard_voltage, ".4f", "V")
show("Bath driving voltage", bath_voltage, ".4f", "V")
show("Bath Gibbs energy per mol Si",
     -4 * faraday * bath_voltage / 1000, ".1f", "kJ/mol")
show("Bath Gibbs energy per mol Cu",
     -2 * faraday * bath_voltage / 1000, ".1f", "kJ/mol")
show("Shift per tenfold Cu2+", decade_shift["Cu"] * 1000, ".2f", "mV")
show("Shift per tenfold F-", decade_shift["F"] * 1000, ".2f", "mV")
show("Shift per tenfold SiF6(2-)", decade_shift["S"] * 1000, ".2f", "mV")
show("Shift for twice the free F-", factor_two_shift * 1000, ".2f", "mV")
show("Silicon standard potential with HF and H+", potential_si_hf, ".4f", "V")
show("Standard driving voltage with HF and H+",
     potential_cu - potential_si_hf, ".4f", "V")
show("Difference between the two silicon standard potentials",
     potential_si_hf - potential_si, ".4f", "V")
show("Formal equilibrium Cu2+", equilibrium_copper, ".2e", "mol/L")
show("Formal equilibrium Cu2+ count",
     equilibrium_copper * mpf(constants.N_A), ".2e", "ions/L")
print("checks complete")
```

It prints:

```
Temperature: 298.15 K
Thermal voltage RT/F: 25.693 mV
Standard potential Cu2+/Cu: 0.34 V
Standard potential SiF6(2-)/Si with F-: -1.24 V
Standard driving voltage: 1.58 V
Standard Gibbs energy per mol Si: -609.8 kJ/mol
Standard Gibbs energy per mol Cu: -304.9 kJ/mol
Total fluoride outside SiF6(2-): 1.00 mol/L
Initial Cu2+: 1.0e-08 mol/L
Initial SiF6(2-): 1.0e-06 mol/L
Acid constant Ka: 6.310e-04
Bifluoride constant K2: 4.0
Equilibrated HF: 0.9081 mol/L
Equilibrated free F-: 0.01112 mol/L
Equilibrated HF2-: 0.04040 mol/L
Equilibrated H+: 0.05152 mol/L
Ideal pH: 1.288
Copper correction: -0.2366 V
Fluoride correction: -0.1734 V
Hexafluorosilicate correction: 0.0887 V
Total correction: -0.3213 V
Bath driving voltage: 1.2587 V
Bath Gibbs energy per mol Si: -485.8 kJ/mol
Bath Gibbs energy per mol Cu: -242.9 kJ/mol
Shift per tenfold Cu2+: 29.58 mV
Shift per tenfold F-: 88.74 mV
Shift per tenfold SiF6(2-): -14.79 mV
Shift for twice the free F-: 26.71 mV
Silicon standard potential with HF and H+: -0.9560 V
Standard driving voltage with HF and H+: 1.2960 V
Difference between the two silicon standard potentials: 0.2840 V
Formal equilibrium Cu2+: 2.80e-51 mol/L
Formal equilibrium Cu2+ count: 1.68e-27 ions/L
checks complete
```
